# Choosing a plane-wave cutoff: convergence rates for one-dimensional periodic potentials: verification in Python

```python
"""Plane-wave diagonalization of Hill's equation, Hartree atomic units.

H = -1/2 d^2/dx^2 + V(x), V(x+a) = V(x), crystal momentum k = kappa*G,
G = 2 pi/a, basis exp(i(k+nG)x)/sqrt(a) with |n| <= N.
Result under test: eigenvalues fall monotonically to the exact levels;
the error is super-exponential for a cosine (Mathieu), exponential for a
potential analytic in a strip, a^3 V0 (dE/db)/(6 pi^4 N^3) for square
barriers (height V0, width b), and a lam^2 (dE/dlam)/(pi^2 N) for a delta
comb (strength lam). References come from the differential equation or
from the Kronig-Penney equations, not from plane waves.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.special import mathieu_a

a = 4.0
G = 2 * np.pi / a
kappa = 0.2
V1 = 0.5              # Mathieu: V = 2 V1 cos(Gx)
V0, b = 2.0, 1.6      # square barrier centred at x = 0
lam = 1.0             # delta comb strength
v, r = 0.5, 0.6       # strip-analytic potential: V_m = v r^|m|


def kinetic(n, kap):
    return 0.5 * ((n + kap) * G) ** 2


def mathieu_coeff(m):
    return np.where(m == 1, V1, 0.0)


def step_coeff(m):
    return V0 * b / a * np.sinc(m * b / a)


def delta_coeff(m):
    return np.full(len(m), lam / a)


def strip_coeff(m):
    return v * r ** m


def matrix(N, coeff, kap):
    n = np.arange(-N, N + 1)
    return toeplitz(coeff(np.arange(2 * N + 1))) + np.diag(kinetic(n, kap))


def levels(N, coeff, kap=kappa):
    return np.linalg.eigvalsh(matrix(N, coeff, kap))[:3]


# ---- Monotone descent of the three lowest levels for every potential
for coeff in (mathieu_coeff, step_coeff, delta_coeff, strip_coeff):
    table = np.array([levels(N, coeff) for N in range(1, 41)])
    assert np.all(np.diff(table, axis=0) < 1e-11)  # eigensolver roundoff


# ---- Kronig-Penney references from the transcendental equations
def first_roots(f):
    grid = np.arange(1e-6, 8.0, 2e-3)
    values = f(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0][:3]
    return np.array([brentq(f, grid[i], grid[i + 1], xtol=1e-14, rtol=1e-15)
                     for i in places])


def step_exact(width):
    def f(E):
        p = np.sqrt(2 * E + 0j)
        q = np.sqrt(2 * (V0 - E) + 0j)
        w = a - width
        value = (np.cos(p * w) * np.cosh(q * width)
                 + (q**2 - p**2) / (2 * p * q)
                 * np.sin(p * w) * np.sinh(q * width))
        return value.real - np.cos(2 * np.pi * kappa)
    return first_roots(f)


def delta_exact(strength):
    def f(E):
        p = np.sqrt(2 * E)
        return (np.cos(p * a) + strength / p * np.sin(p * a)
                - np.cos(2 * np.pi * kappa))
    return first_roots(f)


E_step, E_delta = step_exact(b), delta_exact(lam)
h = 1e-4
dE_db = (step_exact(b + h) - step_exact(b - h)) / (2 * h)
dE_dlam = (delta_exact(lam + h) - delta_exact(lam - h)) / (2 * h)
A_step = a**3 * V0 * dE_db / (6 * np.pi**4)
A_delta = a * lam**2 * dE_dlam / np.pi**2
sizes = (8, 16, 32, 64, 128)
err_step = {N: levels(N, step_coeff) - E_step for N in sizes}
err_delta = {N: levels(N, delta_coeff) - E_delta for N in sizes}
for N in sizes:
    assert np.all(err_step[N] > 0) and np.all(err_delta[N] > 0)
# N + 1/2 is the midpoint value of the tail sums; edge interference is O(1/N)
ratio_step = err_step[128] * 128.5**3 / A_step
ratio_delta = err_delta[128] * 128.5 / A_delta
assert np.all(abs(ratio_step - 1) < 0.03)
assert np.all(abs(ratio_delta - 1) < 0.03)
power_step = np.log2(err_step[64][0] / err_step[128][0])
power_delta = np.log2(err_delta[64][0] / err_delta[128][0])
assert abs(power_step - 3) < 0.1 and abs(power_delta - 1) < 0.03

# Derivatives of the exact levels give the densities at the singular points
vec = np.linalg.eigh(matrix(128, step_coeff, kappa))[1][:, 0]
n = np.arange(-128, 129)
edge_density = abs(np.sum(vec * np.exp(1j * n * G * b / 2)))**2 / a
assert abs(edge_density - dE_db[0] / V0) < 1e-4
vec = np.linalg.eigh(matrix(128, delta_coeff, kappa))[1][:, 0]
delta_density = np.sum(vec)**2 / a
assert abs(delta_density / dE_dlam[0] - 1) < 0.02  # converges only as 1/N


# ---- Delta comb: error identity, upper bound, tail correction
def tail_sum(N, E):
    last = 200000
    m = np.arange(N + 1, last + 1)
    total = np.sum(1 / (kinetic(m, kappa) - E) + 1 / (kinetic(-m, kappa) - E))
    return total + 4 / (G**2 * (last + 0.5))


N = 8
values, vectors = np.linalg.eigh(matrix(N, delta_coeff, kappa))
phi = vectors[:, 0]
inside = 1 / (kinetic(np.arange(-N, N + 1), kappa) - E_delta[0])
tail = tail_sum(N, E_delta[0])
left = (values[0] - E_delta[0]) * np.dot(phi, inside)
right = -lam / a * np.sum(phi) * tail
assert abs(left / right - 1) < 1e-6
bound = (tail + lam / a * tail**2) / np.sum(inside**2)
assert bound >= err_delta[8][0]

residual = {}
for N in (16, 64):
    values, vectors = np.linalg.eigh(matrix(N, delta_coeff, kappa))
    density = np.sum(vectors[:, 0])**2 / a
    shift = lam**2 * density / a * tail_sum(N, values[0])
    residual[N] = values[0] - shift - E_delta[0]
power_corrected = np.log(abs(residual[16] / residual[64])) / np.log(4)
assert abs(power_corrected - 2) < 0.1


def rank_one_level(N):
    T = kinetic(np.arange(-N, N + 1), kappa)
    return brentq(lambda E: 1 + lam / a * np.sum(1 / (T - E)),
                  kinetic(0, kappa) + 1e-9, kinetic(-1, kappa) - 1e-9,
                  xtol=1e-14, rtol=1e-15)


assert abs(rank_one_level(32) - levels(32, delta_coeff)[0]) < 1e-11
target = 1e-6
N_delta = int(np.ceil(A_delta[0] / target))
err_large = rank_one_level(N_delta) - E_delta[0]
assert abs(err_large / target - 1) < 0.01
N_step = next(N for N in range(1, 200)
              if levels(N, step_coeff)[0] - E_step[0] < target)
N_step_formula = (A_step[0] / target)**(1 / 3)
assert abs(N_step - N_step_formula) < 3

# A node at the delta removes the slow error: odd state at k = 0
node_level = levels(1, delta_coeff, 0.0)[1]
assert abs(node_level - G**2 / 2) < 1e-12

# Sampling a barrier on the grid breaks the variational upper bound
N = 14
M = 2 * N + 1
x = (np.arange(M) * a / M + a / 2) % a - a / 2
V_grid = np.where(abs(x) < b / 2, V0, 0.0)
E_sampled = levels(N, lambda m: np.array(
    [np.mean(V_grid * np.cos(j * G * x)) for j in m]))[0]
E_variational = levels(N, step_coeff)[0]
assert E_sampled < E_step[0] - 1e-3 and E_variational > E_step[0]


# ---- Potential analytic in a strip: reference by direct integration
def strip_residual(E):
    def rhs(x, y):
        V = v * (1 - r**2) / (1 - 2 * r * np.cos(G * x) + r**2)
        f = 2 * (V - E)
        return [y[1], f * y[0], y[3], f * y[2]]
    y = solve_ivp(rhs, (0, a / 2), [1, 0, 0, 1], method="DOP853",
                  rtol=1e-13, atol=1e-14).y[:, -1]
    return 2 * y[0] * y[3] - 1 - np.cos(2 * np.pi * kappa)


guess = levels(60, strip_coeff)[0]
E_strip = brentq(strip_residual, guess - 0.01, guess + 0.01, xtol=1e-14)
assert abs(E_strip - guess) < 1e-10
err_strip = {N: levels(N, strip_coeff)[0] - E_strip for N in (4, 8, 12)}
factor_strip = (err_strip[12] / err_strip[8])**0.25
# the outer kinetic denominators contribute the slowly varying 1/(N+1)^2
factor_asymptotic = factor_strip * (13 / 9)**0.5
assert abs(factor_asymptotic / r**2 - 1) < 0.03

# ---- Mathieu at k = 0: Taylor solution of the equation in high precision
mp.mp.dps = 60
g = 2 * mp.pi / mp.mpf(a)
V1m = mp.mpf(V1)
half = mp.mpf(a) / 2
terms = 150
cosine = [2 * V1m * (-1)**j * g**(2 * j) / mp.factorial(2 * j)
          for j in range(terms)]


def mathieu_residual(E):
    even, odd = [mp.mpf(1)], [mp.mpf(1)]
    for i in range(terms - 1):
        s = mp.fdot(cosine[:i + 1], even[i::-1]) - E * even[i]
        even.append(2 * s / ((2 * i + 2) * (2 * i + 1)))
        s = mp.fdot(cosine[:i + 1], odd[i::-1]) - E * odd[i]
        odd.append(2 * s / ((2 * i + 3) * (2 * i + 2)))
    y1 = mp.fsum(c * half**(2 * i) for i, c in enumerate(even))
    dy2 = mp.fsum((2 * i + 1) * c * half**(2 * i) for i, c in enumerate(odd))
    return 2 * y1 * dy2 - 2


def truncated_residual(E, N):
    side = mp.mpf(0)
    for j in range(N, 0, -1):
        side = V1m**2 / (g**2 * j**2 / 2 - E - side)
    return -E - 2 * side


def secant(f, start):
    x0, x1 = mp.mpf(start), mp.mpf(start) + mp.mpf("1e-8")
    f0, f1 = f(x0), f(x1)
    for _ in range(30):
        if f1 == f0:
            break
        x0, x1, f0 = x1, x1 - f1 * (x1 - x0) / (f1 - f0), f1
        if abs(x1 - x0) < mp.mpf("1e-48"):
            return x1
        f1 = f(x1)
    assert abs(x1 - x0) < mp.mpf("1e-45")
    return x1


E_mathieu = secant(mathieu_residual, levels(12, mathieu_coeff, 0.0)[0])
assert abs(float(E_mathieu) - mathieu_a(0, 8 * V1 / G**2) * G**2 / 8) < 1e-9
err_mathieu = {}
for N in range(1, 11):
    start = levels(N, mathieu_coeff, 0.0)[0]
    root = secant(lambda E: truncated_residual(E, N), start)
    assert abs(float(root) - start) < 1e-11
    err_mathieu[N] = root - E_mathieu
    assert err_mathieu[N] > 0
    assert N == 1 or err_mathieu[N] < err_mathieu[N - 1]
quotient = float(err_mathieu[10] / err_mathieu[9])
Em = float(E_mathieu)
quotient_formula = V1**2 / ((kinetic(10, 0) - Em) * (kinetic(11, 0) - Em))
assert abs(quotient / quotient_formula - 1) < 1e-3
N_mathieu = next(N for N in err_mathieu if err_mathieu[N] < target)

# ---- Numbers for the text
print(f"period a = {a} bohr, G = {G:.6f} 1/bohr, G^2/2 = {G**2/2:.6f} Ha")
print(f"kappa = {kappa} (Mathieu: 0), V1 = {V1} Ha")
print(f"barrier V0 = {V0} Ha, b = {b} bohr; delta lam = {lam} Ha bohr")
print(f"strip potential v = {v} Ha, r = {r}, w = {-np.log(r)/G:.6f} bohr")
print(f"Mathieu lowest level, k=0: {Em:.12f} Ha")
for N in (1, 2, 3, 4, 6, 8, 9, 10):
    print(f"  Mathieu error N={N}: {float(err_mathieu[N]):.4e} Ha")
print(f"Mathieu error(10)/error(9): {quotient:.6e}")
print(f"  recurrence formula: {quotient_formula:.6e}")
print(f"strip lowest level: {E_strip:.10f} Ha")
for N in (4, 8, 12):
    print(f"  strip error N={N}: {err_strip[N]:.3e} Ha")
print(f"strip mean error factor per step, N=8 to 12: {factor_strip:.4f}")
print(f"  after removing 1/(N+1)^2: {factor_asymptotic:.4f}; r^2={r**2:.4f}")
print("barrier exact levels (Ha):", np.round(E_step, 9))
print("delta exact levels (Ha):", np.round(E_delta, 9))
for N in sizes:
    print(f"  N={N}: barrier error {err_step[N][0]:.4e} Ha, "
          f"delta error {err_delta[N][0]:.4e} Ha")
print(f"local power, N=64 to 128: barrier {power_step:.4f}, "
      f"delta {power_delta:.4f}")
print(f"barrier dE/db = {dE_db[0]:.6f} Ha/bohr")
print(f"  density at edge, N=128: {edge_density:.6f} 1/bohr")
print(f"delta dE/dlam = {dE_dlam[0]:.6f} 1/bohr")
print(f"  density at delta, N=128: {delta_density:.6f} 1/bohr")
print(f"barrier coefficient of N^-3: {A_step[0]:.6f} Ha")
print(f"delta coefficient of N^-1: {A_delta[0]:.6f} Ha")
print("barrier error/formula at N+1/2=128.5, 3 bands:",
      np.round(ratio_step, 4))
print("delta error/formula at N+1/2=128.5, 3 bands:",
      np.round(ratio_delta, 4))
print(f"delta projected-state error bound, N=8: {bound:.4e} Ha")
for N in (16, 64):
    print(f"  delta tail-corrected error N={N}: {residual[N]:.4e} Ha")
print(f"delta power after tail correction: {power_corrected:.4f}")
print(f"N for error below {target:.0e} Ha: Mathieu {N_mathieu}, "
      f"barrier {N_step}")
print(f"  barrier N from asymptotic formula: {N_step_formula:.2f}")
print(f"delta N from formula: {N_delta}, actual error {err_large:.4e} Ha")
print(f"delta odd state k=0, N=1: {node_level:.9f} Ha")
print(f"barrier N=14: exact coefficients {E_variational:.8f} Ha")
print(f"  grid-sampled potential {E_sampled:.8f} Ha")
print("success")
```

It prints:

```
period a = 4.0 bohr, G = 1.570796 1/bohr, G^2/2 = 1.233701 Ha
kappa = 0.2 (Mathieu: 0), V1 = 0.5 Ha
barrier V0 = 2.0 Ha, b = 1.6 bohr; delta lam = 1.0 Ha bohr
strip potential v = 0.5 Ha, r = 0.6, w = 0.325202 bohr
Mathieu lowest level, k=0: -0.329845498702 Ha
  Mathieu error N=1: 8.3439e-03 Ha
  Mathieu error N=2: 3.5373e-05 Ha
  Mathieu error N=3: 3.8719e-08 Ha
  Mathieu error N=4: 1.5493e-11 Ha
  Mathieu error N=6: 2.5546e-19 Ha
  Mathieu error N=8: 4.1687e-28 Ha
  Mathieu error N=9: 8.4035e-33 Ha
  Mathieu error N=10: 1.1353e-37 Ha
Mathieu error(10)/error(9): 1.350921e-05
  recurrence formula: 1.350881e-05
strip lowest level: 0.4119805287 Ha
  strip error N=4: 2.130e-05 Ha
  strip error N=8: 1.095e-07 Ha
  strip error N=12: 8.836e-10 Ha
strip mean error factor per step, N=8 to 12: 0.2997
  after removing 1/(N+1)^2: 0.3602; r^2=0.3600
barrier exact levels (Ha): [0.40915136 1.57602364 2.7789431 ]
delta exact levels (Ha): [0.1850883  0.9756904  2.01782149]
  N=8: barrier error 9.1674e-05 Ha, delta error 3.3926e-03 Ha
  N=16: barrier error 1.1279e-05 Ha, delta error 1.7281e-03 Ha
  N=32: barrier error 1.5658e-06 Ha, delta error 8.7223e-04 Ha
  N=64: barrier error 1.9608e-07 Ha, delta error 4.3819e-04 Ha
  N=128: barrier error 2.5433e-08 Ha, delta error 2.1962e-04 Ha
local power, N=64 to 128: barrier 2.9467, delta 0.9966
barrier dE/db = 0.244972 Ha/bohr
  density at edge, N=128: 0.122486 1/bohr
delta dE/dlam = 0.069528 1/bohr
  density at delta, N=128: 0.069738 1/bohr
barrier coefficient of N^-3: 0.053651 Ha
delta coefficient of N^-1: 0.028179 Ha
barrier error/formula at N+1/2=128.5, 3 bands: [1.0058 0.9962 1.0035]
delta error/formula at N+1/2=128.5, 3 bands: [1.0015 1.0019 1.0027]
delta projected-state error bound, N=8: 3.4736e-03 Ha
  delta tail-corrected error N=16: -2.0464e-05 Ha
  delta tail-corrected error N=64: -1.3177e-06 Ha
delta power after tail correction: 1.9785
N for error below 1e-06 Ha: Mathieu 3, barrier 38
  barrier N from asymptotic formula: 37.72
delta N from formula: 28179, actual error 9.9998e-07 Ha
delta odd state k=0, N=1: 1.233700550 Ha
barrier N=14: exact coefficients 0.40916749 Ha
  grid-sampled potential 0.38827130 Ha
success
```
